# Charge-transition levels and the cancellation of atomic chemical potentials, part 1

(Sections cited here and not found follow in the second part.)

## From formation energies to the transition level

Suppose that the energy level of a dopant in silicon carbide is to be calculated from total energies. The supercells for the dopant in two charge states have to be computed in any case. It is less obvious whether one must also compute solid silicon, solid carbon and a phase that supplies the dopant, and then decide whether the crystal grew under silicon-rich or carbon-rich conditions. For a formation energy this work is needed. For the level between two charge states of the same defect it is not, because the quantities that describe the atomic reservoirs drop out. The derivation below shows why, and it also shows what "the same defect" has to mean for the conclusion to hold.

Take a large piece of perfect crystal, the host, with total energy $E_{\rm host}$. A defect is made in it by adding and removing atoms. Let $n_i$ be the number of atoms of species $i$ that are added, counted as negative if atoms are removed. When phosphorus replaces one silicon atom, $n_{\rm P}=+1$ and $n_{\rm Si}=-1$. A vacancy on a carbon site has $n_{\rm C}=-1$ and nothing else. The defect also has a charge $q$, in units of the elementary charge. It is positive when electrons are missing, so a defect cell whose neutral state holds $N_0$ electrons holds $N_0-q$ electrons in charge state $q$.

Let $E(q)$ be the total energy of the defect cell in charge state $q$, with the atoms relaxed to the arrangement of lowest energy for that charge. The relaxed arrangements of two charge states generally differ, and each energy belongs to its own arrangement.

The atoms that are added come from somewhere, and the atoms that are removed go somewhere. These places are reservoirs so large that giving up one atom of species $i$ lowers the reservoir energy by a fixed amount $\mu_i$, the atomic chemical potential. Atoms are exchanged as neutral atoms, each with all its electrons. Any charge on the defect therefore requires a separate exchange of electrons, with a reservoir whose energy changes by $\mu_e$ per electron. It is convenient to measure $\mu_e$ from the valence-band edge $E_V$ of the host:

$$
\mu_e = E_V + E_F .
$$

With this convention the Fermi level $E_F$ is zero at the valence edge and equals the band gap at the conduction edge. The edge itself is defined by total energies of a large host cell. If $E_{\rm host}^{+}$ is the energy of the host with one electron removed from the top of the valence band, then $E_V=E_{\rm host}-E_{\rm host}^{+}$.

Now write down the energy before and after the defect is made. The defect cell replaces the host cell, which contributes $E(q)-E_{\rm host}$. Adding $n_i$ atoms takes them from the reservoir, whose energy changes by $-n_i\mu_i$. The same expression serves for removal: if one atom is removed, $n_i=-1$ and the reservoir gains $+\mu_i$. Finally, a defect of charge $q$ has given $q$ electrons to the electron reservoir, which gains $q\mu_e$. For negative $q$ the reservoir has lost electrons, and the sign is again right. The sum of these changes is the formation energy,

$$
E_f(q)=E(q)-E_{\rm host}-\sum_i n_i\mu_i+q\,(E_V+E_F). \tag{1}
$$

Two approximations are contained in this formula. The defects are so dilute that they do not interact, and the free energy of lattice vibrations has been left out. If vibrations are wanted, the energies of the defect cell, of the host (with and without the electron removed) and of the reservoirs that define $\mu_i$ are all replaced by free energies at the chosen temperature. The algebra that follows does not change.

The chemical potentials in (1) are not properties of the defect. They describe the surroundings in which the crystal was made. For silicon carbide in equilibrium with its reservoirs, adding one formula unit to the crystal must cost no energy, so that

$$
\mu_{\rm Si}+\mu_{\rm C}=\mu_{\rm SiC},
$$

where $\mu_{\rm SiC}$ is the energy of the crystal per formula unit. This fixes the sum but not the two parts. The silicon potential cannot exceed its value in solid silicon, $\mu_{\rm Si}^{\rm solid}$, or silicon would precipitate. Carbon has the corresponding limit $\mu_{\rm C}^{\rm solid}$. The lowest possible $\mu_{\rm Si}$ is therefore $\mu_{\rm SiC}-\mu_{\rm C}^{\rm solid}$, and the width of the allowed range is

$$
\mu_{\rm Si}^{\rm solid}-\left(\mu_{\rm SiC}-\mu_{\rm C}^{\rm solid}\right)
=\mu_{\rm Si}^{\rm solid}+\mu_{\rm C}^{\rm solid}-\mu_{\rm SiC}.
$$

This is the energy released when the compound forms from its elements. In pure silicon or germanium the host potential is fixed by the solid itself, but the potential of the dopant still depends on how it is supplied. A formation energy quoted without its chemical potentials is thus incomplete.

Consider next two charge states $q$ and $q'$ of a defect, with the same numbers $n_i$ in both. Their formation energies, written in full, are

$$
\begin{aligned}
E_f(q)&=E(q)-E_{\rm host}-\sum_i n_i\mu_i+q(E_V+E_F),\\
E_f(q')&=E(q')-E_{\rm host}-\sum_i n_i\mu_i+q'(E_V+E_F).
\end{aligned}
$$

Subtract the second line from the first. The host energy occurs once in each line with the same sign, and so does the whole sum over atoms. Both vanish from the difference:

$$
E_f(q)-E_f(q')=E(q)-E(q')+(q-q')(E_V+E_F). \tag{2}
$$

The thermodynamic transition level $\varepsilon(q/q')$ is the value of $E_F$ at which the two formation energies are equal. Setting the left side of (2) to zero gives

$$
(q-q')\left[E_V+\varepsilon(q/q')\right]=-\left[E(q)-E(q')\right].
$$

The charges differ, so one may divide by $q-q'$. The minus sign is absorbed by reversing the order of the charges in the denominator, and moving $E_V$ to the right gives

$$
\boxed{\;\varepsilon(q/q')=\frac{E(q)-E(q')}{q'-q}-E_V\;} \tag{3}
$$

No $\mu_i$ appears. Interchanging $q$ and $q'$ reverses the sign of both numerator and denominator, so the level does not depend on the order in which the states are named.

The physical reason can be read from the reaction that connects the two states. To pass from charge $q'$ to charge $q$, the defect releases $q-q'$ electrons:

$$
X^{q'}\;\longrightarrow\;X^{q}+(q-q')\,e^- .
$$

No atom enters or leaves. The energy change of this reaction is the right side of (2), and the transition level is the Fermi level at which it costs nothing. The atomic reservoirs took part when the defect was made, but they have no part in changing its charge.

For the singly positive and neutral states, $q=1$ and $q'=0$, the denominator in (3) is $-1$, and

$$
\varepsilon(+/0)=E(0)-E(+)-E_V .
$$

For the neutral and singly negative states, $q=0$ and $q'=-1$, the denominator is again $-1$:

$$
\varepsilon(0/-)=E(-)-E(0)-E_V .
$$

In both cases the level is the energy needed to add one electron to the relaxed defect, with relaxation afterwards, compared with the energy of an electron at the valence edge. If the level is wanted from the conduction edge, as is usual for donors, the distance is the band gap minus $\varepsilon$. That distance contains no atomic chemical potential either.

There is an equivalent form of (3) that uses formation energies already at hand. Put $E_F=0$ in (2), divide by $q'-q$, and use $(q-q')/(q'-q)=-1$:

$$
\frac{E_f(q;E_F{=}0)-E_f(q';E_F{=}0)}{q'-q}
=\frac{E(q)-E(q')}{q'-q}-E_V=\varepsilon(q/q'). \tag{4}
$$

In this form the chemical potentials are present in each formation energy, and they disappear when the subtraction is carried out. Both formation energies must of course be taken under the same conditions. An error in a computed reference solid, which changes $\mu_i$ by $\delta\mu_i$, changes each formation energy by $-n_i\,\delta\mu_i$ and leaves the level where it was.

To see which state is stable on each side of the level, solve (3) for the energy difference, $E(q)-E(q')=-(q-q')[\varepsilon(q/q')+E_V]$, and insert it in (2). The two terms with $E_V$ cancel:

$$
E_f(q)-E_f(q')=(q-q')\left[E_F-\varepsilon(q/q')\right]. \tag{5}
$$

Let $q$ be the more positive charge. For $E_F$ below the level the right side is negative, so the more positive state has the lower formation energy. Above the level the more negative state is favoured. This agrees with the picture of an electron reservoir that holds its electrons more weakly as $E_F$ rises. On a diagram of formation energy against $E_F$, each charge state is a straight line of slope $q$. A change of chemical potentials moves all lines of one defect up or down by the same amount, and the crossings keep their horizontal positions.

The cancellation concerns composition, not the arrangement of the atoms. A silicon vacancy in silicon carbide has $n_{\rm Si}=-1$. Suppose a neighbouring carbon atom moves into the empty site. The result is a carbon vacancy beside a carbon atom on a silicon site. The carbon atom has changed its place but has not left the crystal, so the numbers are still $n_{\rm Si}=-1$ and $n_{\rm C}=0$. A level between a charge state of the first arrangement and a charge state of the second is free of chemical potentials.

When the compositions differ, the result changes. Let defect $X$ have charge $q$, energy $E_X$ and atom numbers $n_i$, and let defect $Y$ have charge $q'$, energy $E_Y$ and atom numbers $n_i'$. Subtracting their formation energies gives

$$
E_f^X-E_f^Y=E_X-E_Y-\sum_i(n_i-n_i')\mu_i+(q-q')(E_V+E_F).
$$

For $q\neq q'$ this vanishes at

$$
E_F^*=\frac{E_X-E_Y}{q'-q}-E_V+\frac{\sum_i(n_i-n_i')\mu_i}{q-q'} . \tag{6}
$$

The sign of the last term follows from $-1/(q'-q)=1/(q-q')$. The crossing now depends on the surroundings, and it is not a charge-transition level of one defect. Going from $X$ to $Y$ requires atoms to be transported as well as electrons. In a cold crystal, where atoms do not migrate, passing the Fermi level through $E_F^*$ does not turn one defect into the other.

Some quantities remain in (3) and must be treated with care, since the cancellation gives no protection against errors in them. One is the valence edge: if the computed $E_V$ is too high by $\delta$, every level comes out too low by $\delta$. Another is the finite size of the cell. In a periodic calculation a charged defect interacts with its own repeated images and with the uniform background that compensates its charge. If a correction $E_{\rm corr}(q)$ must be added to the computed energy, the level changes by

$$
\frac{E_{\rm corr}(q)-E_{\rm corr}(q')}{q'-q},
$$

which is generally not zero because the correction depends on charge.

A third is the zero of electrical potential. The defect cell and the host cell come from separate calculations, and their electron energies may be referred to zeros that differ. Let a constant offset raise every electron energy in the defect cell by $v$ relative to the host. For the neutral cell, electrons and nuclei respond oppositely and the total energy is unchanged. With $q$ electrons missing, the energy changes by $-qv$. The numerator of (3) then changes by $-qv+q'v=(q'-q)v$, and division by $q'-q$ shows that the level is raised by $v$. To remove the error, $E_V$ in (3) is replaced by $E_V+v$, which expresses the band edge on the scale of the defect cell. An offset of 0.1 eV between the cells would thus produce an error of 0.1 eV in the level.

The level between two charge states of a defect with the same composition contains no atomic chemical potential, although it still depends on the valence edge, the finite-size corrections and the alignment of the electrical potential. It remains to follow the cancellation in numbers for a model crystal under different growth conditions, and to see what relaxation and temperature do to the charge states.
